# Unrestricted Hartree-Fock for the Anderson impurity: threshold and spurious moment: a program that tests the result

```python
"""Anderson impurity: unrestricted Hartree-Fock (UHF) against exact solutions.

Result under test: at level = -U/2 and chemical potential 0, a wide band of
hybridization half-width Delta gives a UHF moment m only for U > pi*Delta,
with tan(pi*m/2) = U*m/(2*Delta).  The exact ground state of a finite
coupled chain, impurity included, is a singlet with no moment when the chain
holds an even number of electrons.  Occupations are n_up, n_dn; m = n_up - n_dn.
All energies are in units of Delta, so Delta = 1 throughout.
"""
import numpy as np
from scipy.linalg import eigh, hessenberg
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags, identity, kron
from scipy.sparse.linalg import eigsh

PI = np.pi
rng = np.random.default_rng(4)


def star_matrix(levels, couplings_squared):
    """One-electron matrix; orbital 0 is the impurity at energy zero."""
    h = np.diag(np.concatenate(([0.0], levels)))
    h[0, 1:] = h[1:, 0] = np.sqrt(couplings_squared)
    return h


def fill_orbitals(h, impurity_level):
    """Impurity occupation and orbital-energy sum, one spin, half filling."""
    g = h.copy()
    g[0, 0] = impurity_level
    energies, vectors = eigh(g)
    half = len(g) // 2
    return np.sum(vectors[0, :half] ** 2), np.sum(energies[:half])


def solve_uhf(h, U):
    """Unconstrained self-consistency from an asymmetric starting point."""
    up, dn = 0.9, 0.3
    for _ in range(400):
        new_up, sum_up = fill_orbitals(h, -U / 2 + U * dn)
        new_dn, sum_dn = fill_orbitals(h, -U / 2 + U * new_up)
        change = abs(new_up - up) + abs(new_dn - dn)
        up, dn = new_up, new_dn
        if change < 1e-10:
            break
    assert change < 1e-8
    return up, dn, sum_up + sum_dn - U * up * dn


def moment_formula(U):
    """Positive root of tan(y) = U*y/pi, with y = pi*m/2."""
    if U <= PI:
        return 0.0
    y = brentq(lambda x: np.tan(x) - U * x / PI, 1e-3, PI / 2 - 1e-9)
    return 2 * y / PI


# Dense band: a sinh grid resolves low energies and reaches 1000 Delta.
scale = 0.1
s = np.linspace(-np.arcsinh(1000 / scale), np.arcsinh(1000 / scale), 301)
dense = star_matrix(scale * np.sinh(s),
                    scale * np.cosh(s) * (s[1] - s[0]) / PI)
U = 5.0
print("Energies in units of Delta; Delta = 1")
print(f"example U = {U:.3f}, level = {-U/2:.3f}, U/(pi Delta) = {U/PI:.4f}")

# Occupation, energy functional and density of states off symmetry.
n0, sum0 = fill_orbitals(dense, 0.0)
test_level, step = 0.7, 0.05
n1, sum1 = fill_orbitals(dense, test_level)
n1_formula = 0.5 - np.arctan(test_level) / PI
functional = sum1 - test_level * n1 - sum0
functional_formula = -np.log(np.sin(PI * n1_formula)) / PI
slope1 = (fill_orbitals(dense, test_level - step)[0]
          - fill_orbitals(dense, test_level + step)[0]) / (2 * step)
slope1_formula = np.sin(PI * n1_formula) ** 2 / PI
assert abs(n0 - 0.5) < 1e-6
assert abs(n1 - n1_formula) < 0.003
assert abs(functional - functional_formula) < 0.003
assert abs(slope1 - slope1_formula) < 0.003
print(f"level {test_level}: n numerical {n1:.4f}, formula {n1_formula:.4f}")
print(f"  bath energy functional {functional:.4f},"
      f" formula {functional_formula:.4f}")
print(f"  -dn/dE {slope1:.4f}, density of states {slope1_formula:.4f}")

# Threshold from the response of the dense band, and the moments around it.
slope0 = (fill_orbitals(dense, -step)[0]
          - fill_orbitals(dense, step)[0]) / (2 * step)
assert abs(1 / slope0 - PI) < 0.01 * PI
print(f"threshold U: numerical {1/slope0:.4f}, pi Delta = {PI:.4f}")
up_low, dn_low, _ = solve_uhf(dense, 2.5)
assert abs(up_low - dn_low) < 1e-6
print(f"UHF moment at U = 2.5: {abs(up_low - dn_low):.6f}")
up, dn, energy_broken = solve_uhf(dense, U)
m = moment_formula(U)
energy_gain = energy_broken - (2 * sum0 - U / 4)
gain_formula = -2 / PI * np.log(np.cos(PI * m / 2)) - U * m ** 2 / 4
assert abs(up - dn - m) < 0.005 and abs(up + dn - 1) < 1e-6
assert abs(energy_gain - gain_formula) < 0.003 and energy_gain < 0
print(f"U = 5 dense band: n_up {up:.4f}, n_dn {dn:.4f}, m {up-dn:.4f}")
print(f"  m from formula {m:.4f}")
print(f"  E(UHF)-E(RHF) {energy_gain:.4f}, formula {gain_formula:.4f}")
for strength in (3.2, 3.5, 4.0, 6.0, 8.0):
    print(f"formula moment at U = {strength:.1f}:"
          f" {moment_formula(strength):.4f}")
near = moment_formula(1.01 * PI)
near_law = np.sqrt(12 * 0.01) / PI
assert abs(near / near_law - 1) < 0.01
print(f"U = 1.01 pi: m {near:.5f}, threshold law {near_law:.5f}")


def logarithmic_chain(pairs):
    """Flat band on [-10, 10] in logarithmic intervals, turned into a chain."""
    edges = 10.0 * 4.0 ** (-np.arange(pairs + 1))
    middle, width = (edges[:-1] + edges[1:]) / 2, edges[:-1] - edges[1:]
    star = star_matrix(np.concatenate(([0.0], middle, -middle)),
                       np.concatenate(([2 * edges[-1]], width, width)) / PI)
    tri = hessenberg(star)
    assert np.allclose(tri, np.diag(np.diag(tri)) + np.diag(np.diag(tri, 1), 1)
                       + np.diag(np.diag(tri, -1), -1), atol=1e-10)
    hop = -np.abs(np.diag(tri, 1))
    chain = np.diag(np.diag(tri)) + np.diag(hop, 1) + np.diag(hop, -1)
    chain[0, 0] = 0.0
    assert np.allclose(np.linalg.eigvalsh(chain), np.linalg.eigvalsh(star))
    return chain, edges[-1]


def one_spin_space(chain, electrons):
    """Many-electron matrix of one spin species and impurity occupation."""
    sites = len(chain)
    states = [b for b in range(2 ** sites) if bin(b).count("1") == electrons]
    index = {b: i for i, b in enumerate(states)}
    rows, cols, values = [], [], []
    for b, i in index.items():
        rows.append(i)
        cols.append(i)
        values.append(sum(chain[k, k] for k in range(sites) if b >> k & 1))
        for k in range(sites - 1):
            if (b >> k & 1) != (b >> (k + 1) & 1):
                rows.append(index[b ^ (3 << k)])
                cols.append(i)
                values.append(chain[k, k + 1])
    matrix = coo_matrix((values, (rows, cols)), shape=(len(states),) * 2)
    return matrix.tocsr(), np.array([float(b & 1) for b in states])


def full_hamiltonian(space_up, space_dn, U, field=0.0):
    """Both spins; the field lowers the up level and raises the down level."""
    (k_up, occ_up), (k_dn, occ_dn) = space_up, space_dn
    h_up = k_up + diags((-U / 2 - field) * occ_up)
    h_dn = k_dn + diags((-U / 2 + field) * occ_dn)
    return (kron(h_up, identity(len(occ_dn))) + kron(identity(len(occ_up)), h_dn)
            + diags(U * np.kron(occ_up, occ_dn))).tocsr()


def ground_state(matrix):
    start = rng.random(matrix.shape[0])
    value, vector = eigsh(matrix, k=1, which="SA", tol=1e-10, v0=start)
    return value[0], vector[:, 0]


# Smallest bath: positivity, uniqueness at many U, and the U = 0 energy.
chain, _ = logarithmic_chain(2)
space = one_spin_space(chain, 3)
_, vectors = eigh(full_hamiltonian(space, space, U).toarray())
ground = vectors[:, 0] * np.sign(vectors[:, 0].sum())
assert ground.min() > 1e-12
gaps = []
for strength in np.linspace(0, 20, 11):
    levels = np.linalg.eigvalsh(full_hamiltonian(space, space,
                                                 strength).toarray())
    gaps.append(levels[1] - levels[0])
    if strength == 0:
        assert abs(levels[0] - 2 * fill_orbitals(chain, 0.0)[1]) < 1e-9
assert min(gaps) > 1e-4
print(f"6 sites, U = 5: smallest ground amplitude {ground.min():.2e}")
print(f"6 sites: smallest sector gap on U = 0, 2, ..., 20: {min(gaps):.4f}")

# Exact and UHF solutions of the same baths, with an ever narrower central
# interval; the outer intervals stay coarse.
susceptibilities, resolutions = [], []
field = 1e-3
for pairs in (2, 3, 4):
    chain, resolution = logarithmic_chain(pairs)
    sites = len(chain)
    space = one_spin_space(chain, sites // 2)
    kinetic, occ = space
    hamiltonian = full_hamiltonian(space, space, U)
    exact_energy, exact = ground_state(hamiltonian)
    weights = exact.reshape(len(occ), len(occ)) ** 2
    exact_moment = occ @ weights.sum(1) - occ @ weights.sum(0)
    double = occ @ weights @ occ
    triplet_energy, _ = ground_state(full_hamiltonian(
        one_spin_space(chain, sites // 2 + 1),
        one_spin_space(chain, sites // 2 - 1), U))
    _, polarized = ground_state(full_hamiltonian(space, space, U, field))
    weights = polarized.reshape(len(occ), len(occ)) ** 2
    chi = (occ @ weights.sum(1) - occ @ weights.sum(0)) / field
    susceptibilities.append(chi)
    resolutions.append(resolution)

    up, dn, uhf_energy = solve_uhf(chain, U)
    rhf_energy = 2 * fill_orbitals(chain, 0.0)[1] - U / 4
    spin_vectors = []
    for other in (dn, up):
        mean_field = kinetic + diags((-U / 2 + U * other) * occ)
        spin_vectors.append(np.abs(eigh(mean_field.toarray())[1][:, 0]))
    plus = np.kron(spin_vectors[0], spin_vectors[1])
    minus = np.kron(spin_vectors[1], spin_vectors[0])
    overlap = plus @ minus
    even = (plus + minus) / np.sqrt(2 + 2 * overlap)
    even_energy = even @ (hamiltonian @ even)
    lowering = U * (up - dn) ** 2 / 4 * overlap / (1 + overlap)
    assert abs(plus @ (hamiltonian @ plus) - uhf_energy) < 1e-6
    assert abs(uhf_energy - even_energy - lowering) < 1e-6
    assert exact_energy < even_energy < uhf_energy < rhf_energy
    assert abs(exact_moment) < 1e-5 and up - dn > 0.3
    assert triplet_energy - exact_energy > 1e-4

    print(f"{sites} sites, central half-width {resolution:.5f}")
    print(f"  moment: UHF {up-dn:.4f}, exact {abs(exact_moment):.6f}")
    print(f"  E-E(RHF): UHF {uhf_energy-rhf_energy:.5f},"
          f" even pair {even_energy-rhf_energy:.5f}")
    print(f"  E-E(RHF): exact {exact_energy-rhf_energy:.5f}")
    print(f"  pair overlap {overlap:.5f}, lowering formula {lowering:.5f}")
    print(f"  double occupancy: UHF {up*dn:.4f}, exact {double:.4f}")
    print(f"  singlet-triplet gap {triplet_energy-exact_energy:.5f}")
    print(f"  exact susceptibility m/field {chi:.4f} per Delta")

growth = susceptibilities[2] / susceptibilities[1]
refinement = resolutions[1] / resolutions[2]
assert growth < 1.5 < refinement
print(f"field used for the susceptibility: {field:.4f}")
print(f"8 to 10 sites: central interval narrower by {refinement:.2f},"
      f" susceptibility x {growth:.4f}")
print("tests ok")
```

Output:

```
Energies in units of Delta; Delta = 1
example U = 5.000, level = -2.500, U/(pi Delta) = 1.5915
level 0.7: n numerical 0.3058, formula 0.3056
  bath energy functional 0.0634, formula 0.0635
  -dn/dE 0.2138, density of states 0.2136
threshold U: numerical 3.1488, pi Delta = 3.1416
UHF moment at U = 2.5: 0.000000
U = 5 dense band: n_up 0.8240, n_dn 0.1760, m 0.6479
  m from formula 0.6479
  E(UHF)-E(RHF) -0.1146, formula -0.1149
formula moment at U = 3.2: 0.1487
formula moment at U = 3.5: 0.3493
formula moment at U = 4.0: 0.5000
formula moment at U = 6.0: 0.7260
formula moment at U = 8.0: 0.8093
U = 1.01 pi: m 0.10961, threshold law 0.11027
6 sites, U = 5: smallest ground amplitude 1.37e-03
6 sites: smallest sector gap on U = 0, 2, ..., 20: 0.1873
6 sites, central half-width 0.62500
  moment: UHF 0.6228, exact 0.000000
  E-E(RHF): UHF -0.07308, even pair -0.23179
  E-E(RHF): exact -0.31726
  pair overlap 0.48658, lowering formula 0.15870
  double occupancy: UHF 0.1530, exact 0.1309
  singlet-triplet gap 0.59168
  exact susceptibility m/field 1.7824 per Delta
8 sites, central half-width 0.15625
  moment: UHF 0.7239, exact 0.000000
  E-E(RHF): UHF -0.16431, even pair -0.27931
  E-E(RHF): exact -0.34427
  pair overlap 0.21297, lowering formula 0.11500
  double occupancy: UHF 0.1190, exact 0.1216
  singlet-triplet gap 0.21681
  exact susceptibility m/field 3.2771 per Delta
10 sites, central half-width 0.03906
  moment: UHF 0.7450, exact 0.000000
  E-E(RHF): UHF -0.19733, even pair -0.25994
  E-E(RHF): exact -0.34960
  pair overlap 0.09918, lowering formula 0.06261
  double occupancy: UHF 0.1112, exact 0.1196
  singlet-triplet gap 0.07321
  exact susceptibility m/field 4.6303 per Delta
field used for the susceptibility: 0.0010
8 to 10 sites: central interval narrower by 4.00, susceptibility x 1.4129
tests ok
```
